# Lattice-Limited Electron Mobility of GaAs from 20 to 500 K

**The problem.** A dilute, non-degenerate electron gas occupies the central conduction valley of pure GaAs, taken as parabolic and isotropic with mass \(m\). The electrons, of charge \(-e\), are scattered by longitudinal optical (LO) phonons, by the acoustic deformation potential and by the piezoelectric field of acoustic phonons. Impurities, screening and intervalley scattering are left out. Find the mobility and the dominant mechanism from 20 to 500 K.

The inputs are model parameters chosen to represent GaAs roughly; their digits define the calculation and are not quoted as measured values: \(m=0.067\,m_0\), static and high-frequency dielectric constants \(\kappa_s=12.9\) and \(\kappa_\infty=10.9\), LO energy \(\hbar\omega=36\) meV, deformation potential \(D=8.6\) eV, piezoelectric constant \(e_{14}=0.16\) C/m², and elastic constants \(c_{11},c_{12},c_{44}=119,54,59\) GPa. They are held independent of temperature.

## (a) From the Boltzmann equation to a mobility

*Reduce the linearized Boltzmann equation in a weak field \(\mathbf F\) to an equation for a function \(\tau(E)\), and express the mobility through it.*

**Answer.** Let \(W(\mathbf k,\mathbf k')\) be the rate from \(\mathbf k\) to \(\mathbf k'\). In the steady state

\[
-\frac{e}{\hbar}\mathbf F\cdot\nabla_{\mathbf k}f=\sum_{\mathbf k'}\left[W(\mathbf k',\mathbf k)f_{\mathbf k'}-W(\mathbf k,\mathbf k')f_{\mathbf k}\right].
\]

To first order in \(\mathbf F\), the left side contains the Maxwell distribution \(f_0\propto e^{-E/k_BT}\). Since \(\nabla_{\mathbf k}f_0=-f_0\hbar^2\mathbf k/(mk_BT)\), it equals \(+e\hbar\,\mathbf F\cdot\mathbf k\,f_0/(mk_BT)\). Write

\[
f=f_0(1+\varphi),\qquad \varphi_{\mathbf k}=-\frac{e\hbar}{mk_BT}\,\mathbf F\cdot\mathbf k\,\tau(E).
\]

Detailed balance, \(W(\mathbf k',\mathbf k)f_0(E')=W(\mathbf k,\mathbf k')f_0(E)\), turns the right side into \(f_0\sum W(\mathbf k,\mathbf k')(\varphi_{\mathbf k'}-\varphi_{\mathbf k})\). After cancelling common factors,

\[
\mathbf F\cdot\mathbf k=\sum_{\mathbf k'}W(\mathbf k,\mathbf k')\left[\mathbf F\cdot\mathbf k\,\tau(E)-\mathbf F\cdot\mathbf k'\,\tau(E')\right].
\]

If \(W\) depends only on the energies and on the angle \(\theta\) between \(\mathbf k\) and \(\mathbf k'\), averaging \(\mathbf k'\) over azimuth around \(\mathbf k\) leaves \(\mathbf k(k'/k)\cos\theta\). Hence

\[
1=\sum_{\mathbf k'}W(\mathbf k,\mathbf k')\left[\tau(E)-\frac{k'}{k}\cos\theta\,\tau(E')\right].\tag{1}
\]

The drift velocity is the mean of \((\hbar\mathbf k/m)\varphi\). With \(\langle\mathbf k(\mathbf F\cdot\mathbf k)\tau\rangle=\mathbf F\langle k^2\tau\rangle/3\) and \(\hbar^2k^2=2mE\), it is \(-\mathbf F\,2e\langle E\tau\rangle/(3mk_BT)\), so \(\mu=2e\langle E\tau\rangle/(3mk_BT)\). The Maxwell average has density \(x^{1/2}e^{-x}/\Gamma(3/2)\) in \(x=E/k_BT\), and \(\Gamma(5/2)=\tfrac32\Gamma(3/2)\). Therefore

\[
\mu=\frac em\,\frac{1}{\Gamma(5/2)}\int_0^\infty x^{3/2}e^{-x}\,\tau\,dx.\tag{2}
\]

## (b) Polar optical scattering

*Find the electron–LO coupling from electrostatics, and the two rates that equation (1) needs. Use \(y=E/\hbar\omega\) and*

\[
\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar}\left(\frac1{\kappa_\infty}-\frac1{\kappa_s}\right)\sqrt{\frac{m}{2\hbar\omega}} .
\]

**Answer.** Take one dispersionless LO branch that carries the whole lattice polarization. A static electron at the origin displaces each oscillator through \(\hbar\omega b_q^\dagger b_q+M_qb_q+M_q^*b_q^\dagger\). Completing the square lowers the energy by \(|M_q|^2/\hbar\omega\). Electrostatics gives the same lowering as the difference of the self-energies \(e^2/(2V\varepsilon_0\kappa q^2)\) with the lattice clamped (\(\kappa_\infty\)) and relaxed (\(\kappa_s\)). Thus

\[
|M_q|^2=\frac{e^2\hbar\omega}{2\varepsilon_0Vq^2}\left(\frac1{\kappa_\infty}-\frac1{\kappa_s}\right).
\]

The golden rule gives \(W=(2\pi/\hbar)|M_q|^2n\,\delta(E'-E\mp\hbar\omega)\), where \(n=N\) for absorption, \(n=N+1\) for emission and \(N=1/(e^{\hbar\omega/k_BT}-1)\). With \(c=\cos\theta\), the sum over final states is

\[
\sum_{\mathbf k'}\delta(E'-E_f)\,(\dots)=\frac{V}{4\pi^2}\,\frac{mk'}{\hbar^2}\int_{-1}^{1}dc\,(\dots).\tag{3}
\]

Write \(q^2=k^2+k'^2-2kk'c=2kk'(a-c)\), with \(a=(k^2+k'^2)/(2kk')\), and let \(L=\ln[(k+k')/|k-k'|]\). Because \((a+1)/(a-1)=[(k+k')/(k-k')]^2\),

\[
\int_{-1}^1\frac{dc}{q^2}=\frac{L}{kk'},\qquad
\int_{-1}^1\frac{c\,dc}{q^2}=\frac{-2+2aL}{2kk'}=\frac{aL-1}{kk'} .
\]

The factors in front of the angular integral combine to \(n\,e^2\omega mk'(1/\kappa_\infty-1/\kappa_s)/(4\pi\varepsilon_0\hbar^2)\). Inserting \(\hbar k=\sqrt{2m\hbar\omega y}\) and the definition of \(\alpha\), the out-rate is \(n\,O\) and the in-rate, which carries the extra factor \((k'/k)c\), is \(n\,I\):

\[
O(y,y')=\alpha\omega\frac{L}{\sqrt y},\qquad
I(y,y')=\alpha\omega\frac{\sqrt{y'}}{y}\,(aL-1),\qquad y'=y\pm1.\tag{4}
\]

Emission requires \(y>1\).

## (c) Acoustic and piezoelectric scattering

*Treat the acoustic phonons as classical and their scattering as elastic. Find both momentum-relaxation rates and the temperature dependence of the mobility that each would give alone.*

**Answer.** For a displacement \(\mathbf u(\mathbf r)=\sum_q\mathbf u_qe^{i\mathbf q\cdot\mathbf r}\) the elastic energy is \(\tfrac V2\sum_qq^2\,\mathbf u_q^*\cdot G\,\mathbf u_q\). For a cubic crystal \(G_{ii}=c_{11}\hat q_i^2+c_{44}(1-\hat q_i^2)\) and \(G_{ij}=(c_{12}+c_{44})\hat q_i\hat q_j\) for \(i\ne j\). Equipartition gives

\[
\langle u_iu_j^*\rangle=\frac{k_BT}{Vq^2}(G^{-1})_{ij}.
\]

The deformation potential shifts the electron energy by \(iD\,\mathbf q\cdot\mathbf u\). For the piezoelectric part, strain adds \(e_{14}(2S_{yz},2S_{zx},2S_{xy})\) to the electric displacement, where \(S_{jk}=\tfrac i2(q_ju_k+q_ku_j)\). Its component along \(\hat q\) is \(iq\,e_{14}\,\mathbf d\cdot\mathbf u\), with \(\mathbf d=2(\hat q_y\hat q_z,\hat q_z\hat q_x,\hat q_x\hat q_y)\). Without free charge the total longitudinal displacement vanishes:

\[
\varepsilon_s(-iq\phi)+iq\,e_{14}\,\mathbf d\cdot\mathbf u=0
\quad\Rightarrow\quad
\phi=\frac{e_{14}}{\varepsilon_s}\,\mathbf d\cdot\mathbf u,\qquad \varepsilon_s=\kappa_s\varepsilon_0 .
\]

The electron energy shifts by \(-e\phi\). This term is real relative to \(\mathbf u\), whereas the deformation term is imaginary. As \(\langle u_iu_j^*\rangle\) is real and symmetric, the cross terms cancel, and the mean square potential is

\[
\frac{k_BT}{V}\left[D^2\,\hat q\cdot G^{-1}\hat q+\left(\frac{e\,e_{14}}{\varepsilon_s}\right)^2\frac{\mathbf d\cdot G^{-1}\mathbf d}{q^2}\right].
\]

Both angular factors are replaced by their averages over \(\hat q\), called \(C_{ac}\) and \(C_{pz}\). This retains only the part \(\mathbf F\cdot\mathbf k\,\tau(E)\) of the distribution and drops its finer cubic anisotropy. For the given constants \(1/C_{ac}=137\) GPa and \(C_{pz}=10.3\) TPa⁻¹.

The golden rule for this slowly varying potential is \(W=(2\pi/\hbar)\langle|U_q|^2\rangle\,\delta(E'-E)\), with \(\langle|U_q|^2\rangle\) the mean square above. It already contains absorption and emission together, since the quantum mean square of \(\mathbf u_q\) is proportional to \(N_q+(N_q+1)\). For elastic scattering, equation (1) gives \(1/\tau=\sum W(1-c)\). In (3) set \(k'=k\). The angular integrals are \(\int(1-c)\,dc=2\) for the deformation potential and \(\int(1-c)\,dc/[2k^2(1-c)]=1/k^2\) for the piezoelectric field, so

\[
\frac1{\tau_{ac}}=\frac{\sqrt2\,m^{3/2}D^2k_BT\,C_{ac}}{\pi\hbar^4}\sqrt E,\qquad
\frac1{\tau_{pz}}=\frac{e^2e_{14}^2k_BT\,m\,C_{pz}}{2\pi\varepsilon_s^2\hbar^3k}.\tag{5}
\]

At fixed \(x\) these rates scale as \(T^{3/2}\) and \(T^{1/2}\). Acting alone they give \(\mu_{ac}\propto T^{-3/2}\) and \(\mu_{pz}\propto T^{-1/2}\), so cooling favours piezoelectric scattering over the deformation potential.

## (d) Solving the equation and defining dominance

*Write equation (1) for all three mechanisms. Multiply the strength of mechanism \(i\) by \(\lambda_i\), and find its share \(S_i=-\partial\ln\mu/\partial\ln\lambda_i\) at \(\lambda_i=1\). How does \(\mu\) compare with Matthiessen's rule?*

**Answer.** LO phonons connect energies that differ by \(\hbar\omega\):

\[
\begin{aligned}
&\left[N\,O(y,y{+}1)+(N{+}1)\,O(y,y{-}1)+\tfrac1{\tau_{ac}}+\tfrac1{\tau_{pz}}\right]\tau(y)\\
&\quad-N\,I(y,y{+}1)\,\tau(y{+}1)-(N{+}1)\,I(y,y{-}1)\,\tau(y{-}1)=1,
\end{aligned}\tag{6}
\]

where the emission terms are absent for \(y<1\). Each starting energy \(0<y_0<1\) gives a separate tridiagonal system for \(\tau(y_0),\tau(y_0+1),\dots\). It can be cut off where \(e^{-E/k_BT}\) is negligible and solved directly. No relaxation time is assumed for the polar part.

Write (6) as \(C\tau=1\) with \(C=\sum_i\lambda_iC_i\), and define \(\langle g,h\rangle=\int x^{3/2}e^{-x}gh\,dx/\Gamma(5/2)\), so that \(\mu=(e/m)\langle\tau,1\rangle\). The operator \(C\) is symmetric in this product. Its elastic part is diagonal. For the polar part, (4) gives

\[
y^{3/2}N\,I(y,y{+}1)=\alpha\omega N\sqrt{y(y{+}1)}\,(aL-1),
\]

and the reverse element is the same expression with \(N\) replaced by \((N+1)e^{-\hbar\omega/k_BT}\), which equals \(N\).

Differentiating \(C\tau=1\) gives \(C\,\partial_i\tau=-C_i\tau\). Then \(\langle1,\partial_i\tau\rangle=\langle C\tau,\partial_i\tau\rangle=\langle\tau,C\,\partial_i\tau\rangle=-\langle\tau,C_i\tau\rangle\), and

\[
S_i=\frac{\langle\tau,C_i\tau\rangle}{\langle\tau,1\rangle},\qquad \sum_iS_i=\frac{\langle\tau,C\tau\rangle}{\langle\tau,1\rangle}=1.\tag{7}
\]

No share is negative, because detailed balance makes \(\langle\tau,C_i\tau\rangle\) proportional to \(\tfrac12\sum f_0W_i(\mathbf F\cdot\mathbf k\,\tau-\mathbf F\cdot\mathbf k'\tau')^2\). The dominant mechanism is the one with the largest share, that is, the one to whose strength the mobility is most sensitive.

For Matthiessen's rule, let \(\tau_i\) solve \(C_i\tau_i=1\). The Cauchy–Schwarz inequality for the non-negative form of \(C_i\) gives

\[
\langle\tau,1\rangle^2=\langle\tau,C_i\tau_i\rangle^2\le\langle\tau,C_i\tau\rangle\langle\tau_i,1\rangle .
\]

Divide by \(\langle\tau,1\rangle^2\langle\tau_i,1\rangle\) and sum over \(i\), using \(\sum_i\langle\tau,C_i\tau\rangle=\langle\tau,1\rangle\). The result is \(1/\mu\ge\sum_i1/\mu_i\): within this model Matthiessen's rule cannot underestimate the mobility. It is exact if all \(\tau_i\) have the same energy dependence. Here they do not, since \(\tau_{ac}\propto E^{-1/2}\) and \(\tau_{pz}\propto E^{1/2}\).

## (e) Room temperature

*Compare the rates at 300 K and give the mobility.*

**Answer.** The inputs give \(\alpha=0.0716\), \(\alpha\omega=3.915\times10^{12}\) s⁻¹ and \(N=0.3306\). An electron with \(E=k_BT\) has \(y=0.7181\). For absorption \(y'-y=1\), so \(L=2\ln(\sqrt{y'}+\sqrt y)=2\ln(1.311+0.847)=1.539\), and the absorption rate is

\[
N\,O=0.3306\times3.915\times10^{12}\times\frac{1.539}{0.847}=2.35\times10^{12}\ \text{s}^{-1}.
\]

At the same energy the rates (5) are \(2.03\times10^{11}\) s⁻¹ (acoustic) and \(8.36\times10^{10}\) s⁻¹ (piezoelectric). At \(E=2\hbar\omega\) emission is open, with a rate of \(6.49\times10^{12}\) s⁻¹.

The elastic rates fix the ratio of their partial mobilities. Equation (2) with \(\tau\propto x^{\mp1/2}\) gives \(\Gamma(2)\) and \(\Gamma(3)\), so

\[
\frac{\mu_{ac}}{\mu_{pz}}=\frac{8.357\times10^{10}}{2.026\times10^{11}}\times\frac{\Gamma(2)}{\Gamma(3)}=0.206 .
\]

The partial mobilities are \(\mu_{ac}=9.75\times10^4\), \(\mu_{pz}=4.73\times10^5\) and \(\mu_{po}=9.70\times10^3\) cm²/(V s). Solving (6) with all three mechanisms gives

\[
\mu(300\ \text{K})\approx8.5\times10^3\ \text{cm}^2/(\text{V s})=0.85\ \text{m}^2/(\text{V s}).
\]

Matthiessen's rule gives \(8.66\times10^3\) cm²/(V s), which is 2% above the solution of (6). At 60 K its excess is 12%.

As a numerical check, a Monte Carlo calculation of the velocity autocorrelation at 300 K with polar and acoustic scattering gives \(8744\pm20\) cm²/(V s), against 8766 from the ladder equations.

## (f) The dominant mechanism from 20 to 500 K

*Identify the ranges, and say how firmly they are established.*

**Answer.** The solution of (6) and the shares (7) are:

| T (K) | μ (cm²/V s) | acoustic % | piezo % | polar % |
|---|---|---|---|---|
| 20 | 1.27×10⁶ | 28.5 | 71.5 | 0.0 |
| 40 | 7.01×10⁵ | 41.6 | 57.8 | 0.5 |
| 60 | 4.24×10⁵ | 44.8 | 44.8 | 10.3 |
| 80 | 2.31×10⁵ | 37.6 | 30.1 | 32.3 |
| 100 | 1.25×10⁵ | 28.7 | 19.7 | 51.6 |
| 150 | 3.86×10⁴ | 16.4 | 8.9 | 74.7 |
| 200 | 1.86×10⁴ | 11.8 | 5.5 | 82.7 |
| 300 | 8.50×10³ | 9.3 | 3.0 | 87.7 |
| 400 | 5.73×10³ | 9.8 | 2.1 | 88.2 |
| 500 | 4.51×10³ | 11.2 | 1.6 | 87.2 |

With \(D=8.6\) eV, the largest share is

- piezoelectric from 20 to about 60 K,
- acoustic deformation potential from about 60 to 83 K,
- polar optical from about 83 to 500 K.

The middle range is a crossover. At 80 K all three shares lie between 30 and 38%. The piezoelectric share falls below one half at 53 K, and the polar share reaches one half only at 98 K.

The middle range also depends on \(D\), which enters the acoustic rate squared. With \(D=10\) eV it extends from 44 to 90 K. With \(D=7\) eV it is absent, and piezoelectric scattering gives way directly to polar scattering near 79 K. The acoustic range exists if \(D\) exceeds about 7.6 eV, the value at which all three shares are equal, near 79 K. With the other inputs, in particular \(e_{14}\), held fixed, the conclusion for \(D\) between 7 and 10 eV is piezoelectric dominance at the cold end, polar dominance above about 90 K, and comparable contributions around 80 K. These boundaries move further outside that range of inputs. With \(D=13.5\) eV the piezoelectric range ends at 24 K and polar dominance begins at 110 K; if \(e_{14}\) is also lowered to 0.14 C/m², no piezoelectric range remains above 20 K. With \(e_{14}=0.14\) C/m² an acoustic range appears even for \(D=7\) eV, from 70 to 75 K.

Polar scattering sets in steeply because a cold electron has \(y<1\) and must first absorb a phonon. For \(N\ll1\), the equation for the next rung, \(y+1\), makes \(\tau(y+1)\) proportional to \(\tau(y)\) at leading order, with a factor independent of \(N\). With polar scattering alone, the equation for \(y\) then reads \(N\times\text{const}\times\tau(y)=1\), so \(\mu_{po}\propto1/N\approx e^{\hbar\omega/k_BT}\), apart from a slower dependence through the typical \(y\). With \(\hbar\omega/k_B=417.8\) K, the exponential drops by \(e^{417.8/40}=3.4\times10^4\) between 20 and 40 K. The computed \(\mu_{po}\) drops from \(4.23\times10^{12}\) to \(1.31\times10^8\) cm²/(V s), a factor of \(3.2\times10^4\).

The shares also explain the slope at 20 K. Polar scattering is negligible there, and the elastic strengths at fixed \(x\) scale as \(T^{3/2}\) and \(T^{1/2}\). By the definition of \(S_i\),

\[
\frac{d\ln\mu}{d\ln T}=-\tfrac32S_{ac}-\tfrac12S_{pz}=-1.5(0.285)-0.5(0.715)=-0.79,
\]

which agrees with the slope computed directly. At 300 K the computed slope is \(-1.59\), close to the \(-3/2\) of acoustic scattering, although the acoustic share is 9%. This is a local slope of the model with fixed parameters: it runs from \(-2.3\) at 200 K to \(-1.2\) at 400 K and merely passes through \(-3/2\). A slope near \(-3/2\) therefore does not identify the mechanism.

## (g) Where the model fails

*Estimate the effects left out at both ends of the temperature range.*

**Answer.** Replacing the classical phonon occupation by the quantum one multiplies the mean square potential by \(z\coth z\), with \(z=\hbar sq/2k_BT\) and \(q=k\sqrt{2(1-c)}\). Take the longitudinal sound velocity \(s=\sqrt{c_L/\rho}\approx5.1\) km/s, from \(c_L=(3c_{11}+2c_{12}+4c_{44})/5=140\) GPa and a density of about 5.3 g/cm³. Averaging with the weight \((1-c)/2\) then raises the acoustic rate at 20 K and \(E=k_BT\) by 0.3%, so equipartition is adequate for this rate. The estimate does not cover the energy exchange with acoustic phonons. The larger limitation is purity: the computed \(1.3\times10^6\) cm²/(V s) applies to a crystal in which impurity scattering is negligible beside these weak lattice rates, and so dilute that screening does not weaken the long-range piezoelectric field. The first condition is the severe one. Adding a Brooks–Herring rate for ionized impurities to (6), with an equal electron density for screening, gives impurities a share of about 10% at 20 K for \(10^{12}\) cm⁻³ and 36% for \(10^{13}\) cm⁻³. At \(10^{14}\) cm⁻³ they have the largest share at both 20 and 40 K, and the mobility at 20 K falls to \(2.6\times10^5\) cm²/(V s). The piezoelectric range found in (f) is therefore the lattice limit, and it is visible in a bulk crystal only if the ionized density is about \(10^{13}\) cm⁻³ or lower.

At high temperature the electrons reach energies at which the band is no longer close to parabolic. In a simple two-band model with gap \(E_g\), \(\hbar^2k^2/2m=E(1+E/E_g)\). Differentiating with respect to \(k\) gives \(\hbar k/v=m(1+2E/E_g)\) for the ratio of momentum to velocity. As a representative transport energy take \(\tfrac52k_BT\), which is the mean of \(E\) under the weight in (2) if \(\tau\) is constant. With the model value \(E_g=1.42\) eV (the gap of GaAs is about 1.4 eV), \(\tfrac52k_BT/E_g\) is 0.046 at 300 K and 0.076 at 500 K, so this mass is raised by about 9% and 15%. The resulting change in the mobility is not computed here. It need not equal the change in mass, because the scattering rates change too.

Intervalley transfer is estimated by placing the L valleys 0.30 eV higher, with a total density-of-states mass of \(0.56\,m_0\). The ratio of L to central-valley electrons is then \((0.56/0.067)^{3/2}e^{-0.30\,\text{eV}/k_BT}\), which is 0.02% at 300 K and 2.3% at 500 K. Neglecting the L-valley population is safe at room temperature and becomes a visible approximation at the top of the range.

## Numbers as computed

```
mass 0.067 m0; kappa_s 12.9; kappa_inf 10.9
LO energy 36.0 meV; D 8.6 eV; e14 0.16 C/m^2
c11, c12, c44 = 119, 54, 59 GPa; density 5320 kg/m^3
Froehlich alpha 0.0716; alpha*omega_LO 3.915e+12 1/s
LO temperature hbar*omega/kB 417.8 K
1/<q.G^-1.q> 137.1 GPa; averaged c_L 140.2 GPa
<d.G^-1.d> 10.311 1/TPa; from averaged c_L, c_T 11.891 1/TPa
300 K: LO occupation N 0.3306; E=kT is 0.7181 LO energies
300 K, E=kT: acoustic rate 2.026e+11 1/s
300 K, E=kT: piezo momentum rate 8.357e+10 1/s
300 K, E=kT: LO absorption rate 2.349e+12 1/s
300 K, E=2 LO energies: LO emission rate 6.492e+12 1/s
Mobilities in cm^2/(V s); shares S in percent
T/K  mu_ac  mu_pz  mu_polar  mu_total  Matthiessen  S_ac S_pz S_polar
 20 5.662e+06 1.830e+06 4.231e+12 1.272e+06 1.383e+06 28.5 71.5 0.0
 40 2.002e+06 1.294e+06 1.306e+08 7.013e+05 7.813e+05 41.6 57.8 0.5
 60 1.090e+06 1.057e+06 4.157e+06 4.242e+05 4.752e+05 44.8 44.8 10.3
 80 7.077e+05 9.152e+05 7.233e+05 2.314e+05 2.572e+05 37.6 30.1 32.3
100 5.064e+05 8.186e+05 2.440e+05 1.251e+05 1.371e+05 28.7 19.7 51.6
150 2.757e+05 6.684e+05 5.189e+04 3.860e+04 4.099e+04 16.4 8.9 74.7
200 1.790e+05 5.788e+05 2.258e+04 1.864e+04 1.938e+04 11.8 5.5 82.7
300 9.746e+04 4.726e+05 9.702e+03 8.504e+03 8.662e+03 9.3 3.0 87.7
400 6.330e+04 4.093e+05 6.498e+03 5.725e+03 5.809e+03 9.8 2.1 88.2
500 4.530e+04 3.661e+05 5.177e+03 4.506e+03 4.588e+03 11.2 1.6 87.2
Total mobility at 300 K 0.8504 m^2/(V s)
D=7.0 eV equal shares: pz=ac 100.1 K, ac=polar 75.5 K, pz=polar 78.5 K
D=8.6 eV equal shares: pz=ac 60.0 K, ac=polar 83.3 K, pz=polar 78.8 K
D=10.0 eV equal shares: pz=ac 43.9 K, ac=polar 90.4 K, pz=polar 79.0 K
Dominant on 1 K grid: piezoelectric 20 to 60 K
Dominant on 1 K grid: acoustic 61 to 83 K
Dominant on 1 K grid: polar optical 84 to 500 K
Critical D for an acoustic window 7.64 eV, at 78.6 K
Piezo share falls to 50% at 52.8 K
Polar share reaches 50% at 98.0 K
Local exponent d ln(mu)/d ln(T) at 20 K: -0.79
Local exponent d ln(mu)/d ln(T) at 80 K: -2.53
Local exponent d ln(mu)/d ln(T) at 300 K: -1.59
300 K polar+acoustic: ladder 8766, Monte Carlo 8744 +- 20 cm^2/(V s)
Phonon quantum correction, acoustic rate, 20 K, E=kT: 0.26 %
Estimate inputs: gap 1.42 eV; L valleys 0.30 eV up, total DOS mass 0.56 m0
300 K: L/Gamma electron ratio 0.022 %; 2.5 kT/gap 0.046
500 K: L/Gamma electron ratio 2.287 %; 2.5 kT/gap 0.076
```
